# Attraction of a Screw Dislocation to a Cylindrical Hole: a program that tests the result

```python
"""
Result under test: a screw dislocation (Burgers vector b) parallel to a
traction-free cylindrical hole of radius a, at distance r from its axis, is
attracted with force per length  mu b^2 a^2 / (2 pi r (r^2-a^2)),
provided the hole itself has zero Burgers vector.
mu: shear modulus; w: displacement along the line; w = Im f(z), z = x+iy;
f' = dw/dy + i dw/dx. The hole is centred at z=0, the dislocation at z=r.
Lengths are in nm, energies in eV. Positive radial force means repulsion.
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann, epsilon_0
from scipy.optimize import brentq

PI = np.pi


def attraction(mu, b, a, r):
    return mu * b**2 * a**2 / (2 * PI * r * (r**2 - a**2))


def interaction_energy(mu, b, a, r):
    return mu * b**2 / (4 * PI) * np.log(1 - a**2 / r**2)


def bare_field(z, b, r):
    return b / (2 * PI * (z - r))


def image_field(z, b, a, r):
    return b / (2 * PI) * (1 / z - 1 / (z - a**2 / r))


def surface_modes(b, a, r, samples=16384):
    """Sine coefficients of the bare radial slope dw/dR on the hole."""
    phase = np.exp(2j * PI * np.arange(samples) / samples)
    slope = np.imag(bare_field(a * phase, b, r) * phase)
    spectrum = np.fft.fft(slope) / samples
    assert abs(spectrum[0]) < 1e-12 * b / a   # no net force on the hole
    return -2 * spectrum.imag[1:samples // 2]


def numerical_force(mu, b, a, r):
    """Peach-Koehler force from the numerically solved boundary problem."""
    modes = surface_modes(b, a, r)
    order = np.arange(1, len(modes) + 1)
    return mu * b * np.sum(modes * (a / r)**(order + 1))


def correction_field(z, modes, a):
    """Decaying, single-valued correction, summed by Horner's rule."""
    q = a / z
    total = np.zeros_like(q)
    for coefficient in modes[::-1]:
        total = (total + coefficient) * q
    return total * q


def area_energy(mu, b, a, r, nodes=16, samples=8192):
    """Energy with hole minus energy without hole, by area quadrature."""
    modes = surface_modes(b, a, r)[:70]
    phase = np.exp(2j * PI * np.arange(samples) / samples)
    x, weight = np.polynomial.legendre.leggauss(nodes)
    x, weight = (x + 1) / 2, weight / 2
    inside = outside = 0.0
    for t, wt in zip(x, weight):
        radius = a * t
        density = 0.5 * np.abs(bare_field(radius * phase, b, r))**2
        inside += wt * a * radius * 2 * PI * density.mean()
        for radius, jacobian in ((a + (r - a) * t, r - a),
                                 (r / t, r / t**2)):
            z = radius * phase
            bare = bare_field(z, b, r)
            extra = correction_field(z, modes, a)
            density = np.real(bare * np.conj(extra))
            density = density + 0.5 * np.abs(extra)**2
            outside += wt * jacobian * radius * 2 * PI * density.mean()
    return mu * (outside - inside)


# Rough typical inputs for an etched c-axis pore in a GaN film
mu_gpa = 100.0
b = 0.52
a = 10.0
r = 20.0
gpa_to_ev_nm3 = 1e-18 / charge
mu = mu_gpa * gpa_to_ev_nm3

# Field: boundary solution without images against the image expression
modes = surface_modes(b, a, r)[:70]
points = np.array([11 + 3j, -14 + 2j, 4 + 18j, 30 - 7j])
numeric = correction_field(points, modes, a)
assert np.allclose(numeric, image_field(points, b, a, r),
                   rtol=1e-10, atol=1e-14)

# Traction and Burgers circuit on the hole, by direct sampling
phase = np.exp(2j * PI * np.arange(8192) / 8192)
rim = a * phase
total = bare_field(rim, b, r) + image_field(rim, b, a, r)
traction_error = np.max(np.abs(np.imag(total * phase))) * a / b
circulation = 2 * PI * a * np.mean(np.real(total * phase))
without_axis = total - b / (2 * PI * rim)
circulation_without = 2 * PI * a * np.mean(np.real(without_axis * phase))
assert traction_error < 1e-12
assert abs(circulation) < 1e-11 * b
assert abs(circulation_without + b) < 1e-11 * b

# Largest surface strain and its closed expression
surface_strain = np.max(np.abs(total))
assert np.isclose(surface_strain, b / (PI * (r - a)), rtol=1e-10)

# Force over a range of distances
for distance in (10.5, 12.0, 15.0, 20.0, 40.0, 100.0):
    assert np.isclose(-numerical_force(mu, b, a, distance),
                      attraction(mu, b, a, distance), rtol=1e-9)

# Energy and its derivative from area integration
energy_numeric = area_energy(mu, b, a, r)
energy = interaction_energy(mu, b, a, r)
assert np.isclose(energy_numeric, energy, rtol=1e-8)
step = 0.02
force_energy = -(area_energy(mu, b, a, r + step)
                 - area_energy(mu, b, a, r - step)) / (2 * step)
force_numeric = numerical_force(mu, b, a, r)
# The central difference has relative error of order (step/r)^2
assert np.isclose(force_energy, force_numeric, rtol=3e-5)

# Limits; tolerances allow the first neglected geometric corrections
near = 1.01 * a
near_ratio = (-numerical_force(mu, b, a, near)
              / (mu * b**2 / (4 * PI * (near - a))))
far = 20 * a
far_ratio = (-numerical_force(mu, b, a, far)
             / (mu * b**2 * a**2 / (2 * PI * far**3)))
assert abs(near_ratio - 1) < 0.02
assert abs(far_ratio - 1) < 0.003


# A hole that carries its own Burgers vector
def force_with_content(distance, content):
    return (numerical_force(mu, b, a, distance)
            + mu * b * content / (2 * PI * distance))


emitted = -force_with_content(r, -b)
assert np.isclose(emitted, mu * b**2 * r / (2 * PI * (r**2 - a**2)),
                  rtol=1e-9)
balance = brentq(lambda s: force_with_content(s, b), 1.1 * a, 3 * a)
assert np.isclose(balance, np.sqrt(2) * a, rtol=1e-9)
assert force_with_content(0.98 * balance, b) < 0
assert force_with_content(1.02 * balance, b) > 0

# Example results and sizes of neglected effects
force = attraction(mu, b, a, r)
stress_gpa = force / b / gpa_to_ev_nm3
friction_gpa = 1.0
capture = brentq(lambda s: attraction(mu, b, a, s)
                 - b * friction_gpa * gpa_to_ev_nm3, 1.001 * a, 10 * a)
screw_density = 1e8
spacing = 1e7 / np.sqrt(screw_density)
neighbour = mu * b**2 / (2 * PI * spacing)
thickness = 2000.0
temperature = 1300.0
softening_rate = 5e-5
softening = softening_rate * (temperature - 300)
thermal = boltzmann * temperature / charge
e15 = 0.3
relative_permittivity = 10.0
piezo = e15**2 / (relative_permittivity * epsilon_0 * mu_gpa * 1e9)

print("INPUTS (material values rough)")
print(f"shear modulus C44: {mu_gpa:.0f} GPa")
print(f"shear modulus for the calculation: {mu:.2f} eV/nm^3")
print(f"Burgers vector: {b:.2f} nm")
print(f"hole radius: {a:.1f} nm")
print(f"distance from axis: {r:.1f} nm")
print("MAIN RESULTS")
print(f"inverse-point image position: {a**2/r:.2f} nm")
print(f"prefactor mu b^2/(2 pi): {mu*b**2/(2*PI):.3f} eV/nm")
print(f"attraction per length: {force:.4f} eV/nm^2")
print(f"same attraction: {force*charge*1e21:.2f} mN/m")
print(f"same attraction: {force/100:.6f} eV/angstrom^2")
print(f"equivalent shear stress: {stress_gpa:.4f} GPa")
print(f"interaction energy per length: {energy:.4f} eV/nm")
print("CHECKS")
print(f"radial force, boundary solution: {force_numeric:.6f} eV/nm^2")
print(f"radial force, energy slope: {force_energy:.6f} eV/nm^2")
print(f"energy by area integration: {energy_numeric:.6f} eV/nm")
print(f"hole circuit without axis image: {circulation_without:.3f} nm")
print(f"force/flat-surface law at r=1.01a: {near_ratio:.4f} (ratio)")
print(f"force/far law at r=20a: {far_ratio:.5f} (ratio)")
print("ATTRACTION AGAINST DISTANCE")
for distance in (12.0, 15.0, 20.0, 40.0):
    value = attraction(mu, b, a, distance)
    print(f"r = {distance:.0f} nm: {value:.4f} eV/nm^2")
print("HOLE WITH BURGERS VECTOR")
print(f"attraction for hole content -b: {emitted:.4f} eV/nm^2")
print(f"unstable balance for content +b: {balance:.3f} nm")
print("NEGLECTED EFFECTS (rough inputs and scales)")
print(f"largest hole-surface shear strain: {surface_strain:.4f}")
print(f"assumed lattice friction stress: {friction_gpa:.1f} GPa")
print(f"friction/attraction stress: {friction_gpa/stress_gpa:.2f} (ratio)")
print(f"attraction equals friction at r: {capture:.2f} nm")
print(f"screw density: {screw_density:.1e} cm^-2")
print(f"neighbour spacing: {spacing:.0f} nm")
print(f"neighbour force/attraction: {100*neighbour/force:.2f} %")
print(f"film thickness: {thickness:.0f} nm")
print(f"end-effect scale r/thickness: {100*r/thickness:.2f} %")
print(f"anneal temperature: {temperature:.0f} K")
print(f"assumed softening rate: {softening_rate:.1e} per K")
print(f"modulus softening from 300 K: {100*softening:.1f} %")
print(f"thermal energy: {thermal:.4f} eV")
print(f"piezoelectric constant e15, magnitude: {e15:.1f} C/m^2")
print(f"relative permittivity: {relative_permittivity:.0f}")
print(f"piezoelectric coupling scale: {100*piezo:.2f} %")
print("success")
```

It prints:

```
INPUTS (material values rough)
shear modulus C44: 100 GPa
shear modulus for the calculation: 624.15 eV/nm^3
Burgers vector: 0.52 nm
hole radius: 10.0 nm
distance from axis: 20.0 nm
MAIN RESULTS
inverse-point image position: 5.00 nm
prefactor mu b^2/(2 pi): 26.861 eV/nm
attraction per length: 0.4477 eV/nm^2
same attraction: 71.73 mN/m
same attraction: 0.004477 eV/angstrom^2
equivalent shear stress: 0.1379 GPa
interaction energy per length: -3.8637 eV/nm
CHECKS
radial force, boundary solution: -0.447677 eV/nm^2
radial force, energy slope: -0.447679 eV/nm^2
energy by area integration: -3.863663 eV/nm
hole circuit without axis image: -0.520 nm
force/flat-surface law at r=1.01a: 0.9852 (ratio)
force/far law at r=20a: 1.00251 (ratio)
ATTRACTION AGAINST DISTANCE
r = 12 nm: 5.0872 eV/nm^2
r = 15 nm: 1.4326 eV/nm^2
r = 20 nm: 0.4477 eV/nm^2
r = 40 nm: 0.0448 eV/nm^2
HOLE WITH BURGERS VECTOR
attraction for hole content -b: 1.7907 eV/nm^2
unstable balance for content +b: 14.142 nm
NEGLECTED EFFECTS (rough inputs and scales)
largest hole-surface shear strain: 0.0166
assumed lattice friction stress: 1.0 GPa
friction/attraction stress: 7.25 (ratio)
attraction equals friction at r: 12.83 nm
screw density: 1.0e+08 cm^-2
neighbour spacing: 1000 nm
neighbour force/attraction: 6.00 %
film thickness: 2000 nm
end-effect scale r/thickness: 1.00 %
anneal temperature: 1300 K
assumed softening rate: 5.0e-05 per K
modulus softening from 300 K: 5.0 %
thermal energy: 0.1120 eV
piezoelectric constant e15, magnitude: 0.3 C/m^2
relative permittivity: 10
piezoelectric coupling scale: 1.02 %
success
```
